**Fixed-work solution of the charge control equation**

The program evaluates the root of $q+\ln q=v$, where $q$ is the reduced sheet charge and $v$ the reduced gate drive, from one smooth guess and two Halley corrections. It asserts a guess error below 0.022 from cell enclosures and tail bounds, and a cubic error coefficient below 1/7 on prescribed roots. The resulting bound after two corrections is $3.4\times10^{-19}$, relative to the current estimate, while two Newton corrections leave up to $3.4\times10^{-9}$ on the sampled roots. Double-precision charges are compared with a 60-digit Lambert function and differ by at most $2.7\times10^{-16}$ on the sampled drives. For a model transistor, the program asserts agreement of the densities with a direct solution of electrostatics and Boltzmann statistics, of the currents with quadrature, and of the gate derivative with finite differences. It also asserts that the Boltzmann density exceeds the Fermi density by a relative amount between zero and $a$, the ratio of $CT$ to the thermal density, with $C$ the insulator capacitance per area and $T$ the thermal energy. The output shows that this excess reaches 3.5%, far above the numerical error.

## Numerical check

```python
"""
Result under test: the root q of q + ln(q) = v is obtained for every real v
from one smooth guess and exactly two Halley corrections, with relative
error below 1e-18 in exact arithmetic. The double-precision routine loses
accuracy gradually below about v = -708, where exp(v) is subnormal, and fails
with a division by zero below about v = -745, where exp(v) underflows to zero.

Symbols (atomic units, e = 1):
  q   sheet density divided by C*T       v   reduced gate drive
  C   insulator capacitance per area     T   thermal energy
  u   gate bias, zero when an empty channel has its subband bottom at the
      source Fermi level                 V   channel quasi-Fermi shift
  phi source Fermi level minus subband bottom
  NT  thermal density of the subband     a   C*T/NT
  eps relative correction still needed: root = estimate*(1 + eps)
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 60


def joined_guess(softplus, log1p):
    return softplus * (1 - log1p(softplus) / (2 + softplus))


def halley_factor(q, r):
    s = 1 + q
    return 1 + 2 * r * s / (2 * s * s - r)


def charge(v):
    """Double-precision evaluation with a fixed amount of work."""
    q = float(joined_guess(np.logaddexp(0.0, v), np.log1p))
    for _ in range(2):
        if v < 1:
            r = math.log(math.exp(v) / q) - q
        else:
            r = v - q - math.log(q)
        q *= halley_factor(q, r)
    return q


# Enclosure of the guess error for all q between the two tails.
q_low, q_high = 0.01, 20.0
edges = np.geomspace(q_low, q_high, 8001)
edge_guess = joined_guess(np.logaddexp(0, edges + np.log(edges)), np.log1p)
eps_upper = np.max(edges[1:] / edge_guess[:-1] - 1)
eps_lower = np.min(edges[:-1] / edge_guess[1:] - 1)
middle_bound = max(eps_upper, -eps_lower)

# Analytic tail bounds; both shrink farther into their tails.
x_low = q_low * math.exp(q_low)
low_bound = max(1 / (1 - x_low) - 1, 1 - math.exp(-q_low))
v_high = q_high + math.log(q_high)
L_high = float(np.logaddexp(0, v_high))
excess = (math.exp(-v_high) + 2 * math.log1p(L_high) / (2 + L_high)) / q_high
deficit = math.log((1 + L_high) / q_high) / q_high
high_bound = max(excess, deficit / (1 - deficit))
for tail, bound in ((np.geomspace(1e-10, q_low, 300), low_bound),
                    (np.geomspace(q_high, 1e7, 300), high_bound)):
    tail_guess = joined_guess(np.logaddexp(0, tail + np.log(tail)), np.log1p)
    assert np.max(np.abs(tail / tail_guess - 1)) <= bound
guess_bound = max(middle_bound, low_bound, high_bound)
assert guess_bound < 0.022
bound_one = guess_bound**3 / 7
bound_two = bound_one**3 / 7
assert bound_two < 1e-18

# Monotonicity of the guess as a function of the softplus variable.
L_grid = np.geomspace(1e-4, 1e5, 4000)
slopes = np.diff(joined_guess(L_grid, np.log1p)) / np.diff(L_grid)
assert slopes.min() > 0.57

# Cubic error law: the exact root is prescribed, so no solver is involved.
largest_ratio = mp.mpf(0)
for q_value in np.geomspace(1e-6, 1e5, 60):
    q = mp.mpf(float(q_value))
    for eps_text in ("-0.05", "-0.02", "-0.001", "0.001", "0.02", "0.05"):
        eps = mp.mpf(eps_text)
        residual = q * eps + mp.log1p(eps)
        eps_next = (1 + eps) / halley_factor(q, residual) - 1
        largest_ratio = max(largest_ratio, abs(eps_next / eps**3))
    eps = mp.mpf("1e-6")
    residual = q * eps + mp.log1p(eps)
    eps_next = (1 + eps) / halley_factor(q, residual) - 1
    s = 1 + q
    leading = (4 * s - 3) / (12 * s**2)
    assert abs(-eps_next / eps**3 / leading - 1) < 1e-4
assert largest_ratio < mp.mpf(1) / 7

# Errors actually reached in high precision, with Newton for comparison.
worst = [mp.mpf(0)] * 3
worst_newton = mp.mpf(0)
worst_q = 0.0
for q_value in np.geomspace(1e-6, 1e4, 1500):
    root = mp.mpf(float(q_value))
    v = root + mp.log(root)
    estimate = joined_guess(mp.log1p(mp.exp(v)), mp.log1p)
    newton = estimate
    for k in range(3):
        error = abs(root / estimate - 1)
        if error > worst[k]:
            worst[k] = error
            if k == 0:
                worst_q = float(root)
        if k < 2:
            estimate *= halley_factor(estimate, v - estimate - mp.log(estimate))
            newton *= 1 + (v - newton - mp.log(newton)) / (1 + newton)
    worst_newton = max(worst_newton, abs(root / newton - 1))
assert worst[0] <= guess_bound
assert worst[1] <= bound_one
assert worst[2] <= bound_two
assert worst_newton > 1e-10


def reference_charge(v):
    return mp.re(mp.lambertw(mp.exp(mp.mpf(float(v)))))


# Double precision against a high-precision Lambert function.
double_error = 0.0
for v in np.concatenate((np.linspace(-700, 700, 401), np.linspace(-8, 8, 401))):
    double_error = max(double_error,
                       abs(float(charge(float(v)) / reference_charge(v) - 1)))
assert double_error < 2e-15

# Model transistor.
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
kappa, thickness_A, mass, degeneracy, kelvin = 4.0, 20.0, 0.2, 4, 300.0
drain_eV = 0.5
T_eV = sc.k * kelvin / sc.e
T = T_eV / hartree
C = kappa / (4 * math.pi * thickness_A / bohr)
NT = degeneracy * mass * T / (2 * math.pi)
a = C * T / NT
C_print = C / hartree / bohr**2
C_from_SI = kappa * sc.epsilon_0 / (thickness_A * 1e-10) / sc.e * 1e-20
assert abs(C_print / C_from_SI - 1) < 1e-7
k_thermal = math.sqrt(2 * mass * T)
state_sum = quad(lambda k: degeneracy * k / (2 * math.pi)
                 * math.exp(-k * k / (2 * mass * T)), 0, 12 * k_thermal,
                 epsabs=0, epsrel=1e-10)[0]
assert abs(state_sum / NT - 1) < 1e-8


def reduced_drive(u, V):
    return (u - V) / T - math.log(a)


def physical_density(u, V):
    """Solve electrostatics and Boltzmann statistics for the potential."""
    def imbalance(phi):
        return C * (u - phi) - NT * math.exp((phi - V) / T)
    phi = brentq(imbalance, min(u, V) - 60 * T, u, xtol=1e-17, rtol=1e-15)
    return NT * math.exp((phi - V) / T)


def fermi_density(u):
    def imbalance(phi):
        return C * (u - phi) - NT * float(np.logaddexp(0, phi / T))
    phi = brentq(imbalance, min(u, 0) - 60 * T, u, xtol=1e-17, rtol=1e-15)
    return NT * float(np.logaddexp(0, phi / T))


rows = []
Vd = drain_eV / hartree
for u_eV in (-0.3, -0.1, 0.0, 0.2, 0.5):
    u = u_eV / hartree
    v = reduced_drive(u, 0)
    guess = float(joined_guess(np.logaddexp(0, v), np.log1p))
    qs, qd = charge(v), charge(reduced_drive(u, Vd))
    density = C * T * qs
    assert abs(density / physical_density(u, 0) - 1) < 1e-10
    drive = C * T**2 * (qs - qd) * (1 + (qs + qd) / 2)
    drive_quad = quad(lambda V: physical_density(u, V), 0, Vd,
                      epsabs=0, epsrel=1e-9, limit=200)[0]
    assert abs(drive / drive_quad - 1) < 1e-7
    h = 1e-3 * T
    slope = (physical_density(u + h, 0) - physical_density(u - h, 0)) / (2 * h)
    assert abs(slope / (C * qs / (1 + qs)) - 1) < 1e-6
    overestimate = density / fermi_density(u) - 1
    assert 0 < overestimate < a
    rows.append((u_eV, v, guess, qs / guess - 1, qs, qd, density, drive,
                 overestimate))

# Rounding amplification in the current at a very small drain bias.
tiny_drain_eV = 1e-6
vs = rows[-1][1]
vd = vs - tiny_drain_eV / T_eV
qs, qd = charge(vs), charge(vd)
rs, rd = reference_charge(vs), reference_charge(vd)
tiny_current = (qs - qd) * (1 + (qs + qd) / 2)
tiny_reference = (rs - rd) * (1 + (rs + rd) / 2)
tiny_error = abs(float(tiny_current / tiny_reference - 1))
assert tiny_error < 1e-9

print(f"guess error bound, q below {q_low:g}: {low_bound:.5f} (relative)")
print(f"guess error bound, middle range: {middle_bound:.5f} (relative)")
print(f"guess error bound, q above {q_high:g}: {high_bound:.5f} (relative)")
print(f"guess error bound, all v: {guess_bound:.5f} (relative)")
print(f"bound after one correction: {bound_one:.3e} (relative)")
print(f"bound after two corrections: {bound_two:.3e} (relative)")
print(f"largest sampled guess error: {float(worst[0]):.5f} at q = {worst_q:.3f}")
print(f"largest sampled error, one Halley: {float(worst[1]):.3e} (relative)")
print(f"largest sampled error, two Halley: {float(worst[2]):.3e} (relative)")
print(f"largest sampled error, two Newton: {float(worst_newton):.3e} (relative)")
print(f"largest sampled cubic coefficient: {float(largest_ratio):.5f} (pure number)")
print(f"largest double-precision error: {double_error:.2e} (relative)")
print(f"relative permittivity: {kappa:g} (pure number)")
print(f"insulator thickness: {thickness_A:g} angstrom")
print(f"effective mass: {mass:g} electron masses")
print(f"spin and valley degeneracy: {degeneracy} (pure number)")
print(f"temperature: {kelvin:g} K")
print(f"thermal energy: {T_eV:.6f} eV")
print(f"capacitance per area, e = 1: {C_print:.6e} eV^-1 angstrom^-2")
print(f"thermal density NT: {NT / bohr**2:.6e} angstrom^-2")
print(f"ratio a = C*T/NT: {a:.6f} (pure number)")
print(f"bias offset T*ln(a): {T_eV * math.log(a):.6f} eV")
print(f"drain bias: {drain_eV:g} eV")
for u_eV, v, guess, eps, qs, qd, density, drive, over in rows:
    print(f"gate {u_eV:+.1f} eV: v = {v:.6f}, guess = {guess:.6e}, eps = {eps:+.3e}")
    print(f"  source q = {qs:.9e}, drain q = {qd:.6e} (pure numbers)")
    print(f"  density = {density / bohr**2:.6e} angstrom^-2")
    print(f"  current integral J*L/mu = {drive * hartree / bohr**2:.6e} eV angstrom^-2")
    print(f"  Boltzmann excess over Fermi density = {over:.3e} (relative)")
print(f"density at last gate bias: {rows[-1][6]:.6e} bohr^-2")
print(f"current integral at last gate bias: {rows[-1][7]:.6e} hartree bohr^-2")
print(f"tiny drain bias: {tiny_drain_eV:.1e} eV")
print(f"current rounding error at tiny drain bias: {tiny_error:.2e} (relative)")
print("success")
```

It prints:

```
guess error bound, q below 0.01: 0.01020 (relative)
guess error bound, middle range: 0.02109 (relative)
guess error bound, q above 20: 0.01271 (relative)
guess error bound, all v: 0.02109 (relative)
bound after one correction: 1.339e-06 (relative)
bound after two corrections: 3.431e-19 (relative)
largest sampled guess error: 0.02012 at q = 0.852
largest sampled error, one Halley: 8.488e-07 (relative)
largest sampled error, two Halley: 6.567e-20 (relative)
largest sampled error, two Newton: 3.389e-09 (relative)
largest sampled cubic coefficient: 0.11959 (pure number)
largest double-precision error: 2.73e-16 (relative)
relative permittivity: 4 (pure number)
insulator thickness: 20 angstrom
effective mass: 0.2 electron masses
spin and valley degeneracy: 4 (pure number)
temperature: 300 K
thermal energy: 0.025852 eV
capacitance per area, e = 1: 1.105270e-03 eV^-1 angstrom^-2
thermal density NT: 4.319678e-04 angstrom^-2
ratio a = C*T/NT: 0.066147 (pure number)
bias offset T*ln(a): -0.070211 eV
drain bias: 0.5 eV
gate -0.3 eV: v = -8.888645, guess = 1.379275e-04, eps = +3.170e-09
  source q = 1.379274693e-04, drain q = 5.496426e-13 (pure numbers)
  density = 3.941062e-09 angstrom^-2
  current integral J*L/mu = 1.018914e-10 eV angstrom^-2
  Boltzmann excess over Fermi density = 4.561e-06 (relative)
gate -0.1 eV: v = -1.152299, guess = 2.452500e-01, eps = +6.383e-03
  source q = 2.468153874e-01, drain q = 1.258730e-09 (pure numbers)
  density = 7.052364e-06 angstrom^-2
  current integral J*L/mu = 2.048171e-07 eV angstrom^-2
  Boltzmann excess over Fermi density = 6.539e-03 (relative)
gate +0.0 eV: v = 2.715873, guess = 2.006591e+00, eps = +4.275e-03
  source q = 2.015169929e+00, drain q = 6.023633e-08 (pure numbers)
  density = 5.758033e-05 angstrom^-2
  current integral J*L/mu = 2.988424e-06 eV angstrom^-2
  Boltzmann excess over Fermi density = 2.226e-02 (relative)
gate +0.2 eV: v = 10.452219, guess = 8.405667e+00, eps = -8.752e-03
  source q = 8.332102984e+00, drain q = 1.379275e-04 (pure numbers)
  density = 2.380768e-04 angstrom^-2
  current integral J*L/mu = 3.179571e-05 eV angstrom^-2
  Boltzmann excess over Fermi density = 3.079e-02 (relative)
gate +0.5 eV: v = 22.056737, guess = 1.917966e+01, eps = -3.804e-03
  source q = 1.910669803e+01, drain q = 2.015170e+00 (pure numbers)
  density = 5.459440e-04 angstrom^-2
  current integral J*L/mu = 1.459589e-04 eV angstrom^-2
  Boltzmann excess over Fermi density = 3.456e-02 (relative)
density at last gate bias: 1.528799e-04 bohr^-2
current integral at last gate bias: 1.502042e-06 hartree bohr^-2
tiny drain bias: 1.0e-06 eV
current rounding error at tiny drain bias: 6.83e-11 (relative)
success
```
